\section{Premises and conventions}

The $z$ axis is the optical axis and points towards the wafer; $\boldsymbol\rho=(x,y)$ is the transverse position. Units are SI. The light is monochromatic, with vacuum wavelength $\lambda$ and $k_0=\omega/c=2\pi/\lambda$. Physical fields are the real parts of complex amplitudes times $e^{-i\omega t}$. A plane wave is said to \emph{propagate} in a medium if its wave vector there is real and has a nonzero $z$ component.

\begin{itemize}
\item[(P1)] \emph{Stack.} The last lens element fills $z<0$, the immersion fluid $0<z<d$, the resist $z>d$. The media are linear, homogeneous, isotropic, non-magnetic and lossless, with real positive indices $n_L$, $n_F$, $n_R$. The interfaces are unbounded parallel planes. There are no free charges or currents. Light reflected into the lens does not return, and no light arrives from $z=+\infty$.

\item[(P2)] \emph{Pupil.} The projection optics launches plane waves in the lens at angles $0\le\theta_L\le\theta_{\max}$ to the axis. The numerical aperture is
\begin{equation}
\mathrm{NA}=n_L\sin\theta_{\max}.
\label{eq:na}
\end{equation}

\item[(P3)] \emph{Propagating orders.} Every wave of the pupil, the marginal one included, propagates in all three media.

\item[(P4)] \emph{Mask and source.} The mask is uniform along $y$ and periodic along $x$, with period $\Lambda$ at image scale. A source point $s$ produces diffraction orders with transverse wave vectors
\begin{equation}
\mathbf q_{sm}=\mathbf q_s+\frac{2\pi m}{\Lambda}\,\hat{\mathbf x},\qquad m\in\mathbb Z.
\label{eq:orders}
\end{equation}
Those inside the pupil form the image; their amplitudes are arbitrary. Different source points are mutually incoherent.

\item[(P5)] \emph{Single exposure, single threshold.} The resist responds to $I=\sum_s|\mathbf E_s|^2$, called the intensity, where $\mathbf E_s$ is the field due to source point $s$. At a chosen depth, a point belongs to a line if $I<I_{\rm th}$ and to a space otherwise.
\end{itemize}

Let one period $\Lambda$ contain $N\ge1$ lines alternating with $N$ spaces, all of nonzero width. The mean pitch and the half-pitch are defined by
\begin{equation}
p=\frac{\Lambda}{N},\qquad \mathrm{hp}=\frac p2 .
\label{eq:hpdef}
\end{equation}
For identical, equally spaced lines, $p$ is the distance from one line centre to the next. Finally, put
\begin{equation}
n_{\min}=\min(n_L,n_F,n_R).
\end{equation}
To be shown: $\mathrm{NA}<n_{\min}$ and $\mathrm{hp}>\lambda/(4n_{\min})$.

\section{Plane waves in one medium}

In medium $j\in\{L,F,R\}$, Maxwell's equations under (P1) read
\begin{equation}
\nabla\times\mathbf E=i\omega\mu_0\mathbf H,\qquad
\nabla\times\mathbf H=-i\omega\varepsilon_0n_j^2\,\mathbf E .
\label{eq:maxwell}
\end{equation}
The divergence of the second gives $\nabla\cdot\mathbf E=0$, since $n_j$ is constant. Take the curl of the first, use $\nabla\times\nabla\times\mathbf E=\nabla(\nabla\cdot\mathbf E)-\nabla^2\mathbf E$ and $\varepsilon_0\mu_0c^2=1$:
\begin{equation}
\left(\nabla^2+k_0^2n_j^2\right)\mathbf E=0 .
\label{eq:helm}
\end{equation}
The same steps give the same equation for $\mathbf H$. Insert a wave proportional to $\exp(i\mathbf q\cdot\boldsymbol\rho\pm i\beta_jz)$ with real $\mathbf q$:
\begin{equation}
\beta_j^2=k_0^2\left(n_j^2-\nu^2\right),\qquad \nu\equiv\frac{|\mathbf q|}{k_0}.
\label{eq:disp}
\end{equation}
There are three cases.
\begin{itemize}
\item $\nu<n_j$: $\beta_j$ is real and is taken positive. The wave propagates. Its wave vector has length $k_0n_j$ and makes an angle $\theta_j$ with the axis, where $\nu=n_j\sin\theta_j$ and $\beta_j=k_0n_j\cos\theta_j$.
\item $\nu=n_j$: $\beta_j=0$. The wave runs parallel to the interfaces and does not propagate in the sense defined above.
\item $\nu>n_j$: $\beta_j=i\kappa_j$ with $\kappa_j=k_0\sqrt{\nu^2-n_j^2}$. The wave is evanescent and varies as $e^{\mp\kappa_jz}$.
\end{itemize}
Hence a wave propagates in medium $j$ if and only if $\nu<n_j$.

\section{Conservation of $n\sin\theta$}

At an interface the tangential components of $\mathbf E$ and $\mathbf H$ are continuous. Let the fields on the two sides be finite sums of plane waves, labelled $a$. Collect the four tangential components of wave $a$ at the interface in a vector $\mathbf B_a$, with a plus sign for one side and a minus sign for the other. The interface is a plane of constant $z$, so $\mathbf B_a$ does not depend on $\boldsymbol\rho$; flatness enters here. Continuity means
\begin{equation}
\sum_a\mathbf B_a\,e^{i\mathbf q_a\cdot\boldsymbol\rho}=0\qquad\text{for all }\boldsymbol\rho .
\label{eq:jump}
\end{equation}
Multiply by $e^{-i\mathbf q\cdot\boldsymbol\rho}$ and average over a square of side $\ell$ centred on the axis. With $\mathbf u=\mathbf q_a-\mathbf q$, term $a$ acquires the factor
\begin{equation}
\frac1{\ell^2}\int e^{i\mathbf u\cdot\boldsymbol\rho}\,d^2\rho
=\frac{\sin(u_x\ell/2)}{u_x\ell/2}\,\frac{\sin(u_y\ell/2)}{u_y\ell/2}.
\end{equation}
It equals 1 for $\mathbf u=0$ and tends to 0 as $\ell\to\infty$ for $\mathbf u\ne0$. Therefore
\begin{equation}
\sum_{a:\ \mathbf q_a=\mathbf q}\mathbf B_a=0\qquad\text{for each }\mathbf q .
\end{equation}
The boundary conditions thus do not couple waves of different $\mathbf q$. An incident wave drives reflected and transmitted waves with its own $\mathbf q$, at both interfaces and after any number of reflections inside the fluid. The frequency is common to all of them, so $\nu$ has one value throughout the stack. Where the wave propagates, this is Snell's law:
\begin{equation}
n_L\sin\theta_L=n_F\sin\theta_F=n_R\sin\theta_R=\nu .
\label{eq:snell}
\end{equation}

\section{Bound on the numerical aperture}

By \eqref{eq:na} and \eqref{eq:snell}, the marginal wave has $\nu=\mathrm{NA}$ in every medium. By (P3) it propagates in each. By \eqref{eq:disp} this requires $\mathrm{NA}<n_L$, $\mathrm{NA}<n_F$ and $\mathrm{NA}<n_R$ at once:
\begin{equation}
\boxed{\ \mathrm{NA}<n_{\min}\ }
\label{eq:nabound}
\end{equation}
Conversely, if \eqref{eq:nabound} holds, every wave of the pupil has $\nu\le\mathrm{NA}<n_j$ for all $j$, and (P3) is met. Each image order then satisfies
\begin{equation}
|\mathbf q_{sm}|\le k_0\,\mathrm{NA}<k_0n_{\min}.
\label{eq:disc}
\end{equation}
The inequality is strict because at $\nu=n_{\min}$ the wave grazes in the medium of lowest index.

\section{Transmission on either side of the bound}

Drop (P3) for this section, in order to find what reaches the resist for any $\nu<n_L$. For $\nu\ge n_L$ there is no propagating incident wave to start from.

\subsection*{Reduction to a scalar problem}

For a single wave, turn the axes so that $\mathbf q=q\hat{\mathbf x}$. In TE polarisation $\mathbf E=U(z)e^{iqx}\hat{\mathbf y}$; in TM polarisation $\mathbf H=U(z)e^{iqx}\hat{\mathbf y}$. Any plane wave is a sum of the two. From \eqref{eq:maxwell}, the other tangential component is
\begin{equation}
H_x=\frac{i\,U'}{\omega\mu_0}\,e^{iqx}\quad(\text{TE}),\qquad
E_x=-\frac{i\,U'}{\omega\varepsilon_0n_j^2}\,e^{iqx}\quad(\text{TM}),
\end{equation}
where the prime is $d/dz$. Define
\begin{equation}
g_j=\begin{cases}1&\text{TE}\\ n_j^2&\text{TM}\end{cases}\qquad
W=\frac{U'}{g_j},\qquad Y_j=\frac{\beta_j}{g_j}.
\end{equation}
In both polarisations $U''=-\beta_j^2U$ within a medium, and $U$ and $W$ are continuous at the interfaces. The mean Poynting flux $S_z=\frac12\mathrm{Re}(\mathbf E\times\mathbf H^*)_z$ is $\mathrm{Im}(U^*W)$ times a constant, $1/(2\omega\mu_0)$ for TE and $1/(2\omega\varepsilon_0)$ for TM. A wave $U\propto e^{i\beta_jz}$ has $W=iY_jU$ and so carries a flux proportional to $|U|^2\,\mathrm{Re}\,Y_j$.

\subsection*{Amplitude and transmittance}

Take unit incident amplitude, reflected amplitude $r$ and transmitted amplitude $\tau$:
\begin{equation}
U=e^{i\beta_Lz}+r\,e^{-i\beta_Lz}\quad(z<0),\qquad
U=\tau\,e^{i\beta_R(z-d)}\quad(z>d).
\end{equation}
At $z=d$ this gives $U=\tau$ and $W=iY_R\tau$. The solution in the fluid with these end values is
\begin{equation}
U=\tau\left[\cos\beta_F(z-d)+i\,\frac{Y_R}{Y_F}\sin\beta_F(z-d)\right].
\end{equation}
Put $\varphi=\beta_Fd$. Continuity of $U$ and of $W$ at $z=0$ gives
\begin{align}
1+r&=\tau\left[\cos\varphi-i\,\frac{Y_R}{Y_F}\sin\varphi\right],\\
1-r&=\tau\left[\frac{Y_R}{Y_L}\cos\varphi-i\,\frac{Y_F}{Y_L}\sin\varphi\right].
\end{align}
Add the two equations and solve for $\tau$:
\begin{equation}
\tau=\frac{2Y_L}{(Y_L+Y_R)\cos\varphi-i\left(Y_F+Y_LY_R/Y_F\right)\sin\varphi}.
\label{eq:tau}
\end{equation}
The transmittance, the ratio of transmitted to incident flux, is
\begin{equation}
T=\frac{\mathrm{Re}\,Y_R}{Y_L}\,|\tau|^2 .
\label{eq:T}
\end{equation}

\subsection*{Case $\nu<n_{\min}$}

All $Y_j$ are positive and $\varphi$ is real, so
\begin{equation}
T=\frac{4Y_LY_R}{(Y_L+Y_R)^2\cos^2\varphi+\left(Y_F+Y_LY_R/Y_F\right)^2\sin^2\varphi}>0 .
\label{eq:Tprop}
\end{equation}
This is periodic in $d$. Every order allowed by \eqref{eq:nabound} reaches the resist, whatever the fluid thickness.

\subsection*{Case $n_R\le\nu<n_L$}

Here $Y_R$ is zero or imaginary, and \eqref{eq:T} gives $T=0$. For $\nu>n_R$ the intensity of the wave falls with depth in the resist as $e^{-2\kappa_R(z-d)}$.

\subsection*{Case $n_F<\nu<\min(n_L,n_R)$}

The wave propagates in lens and resist and is evanescent in the fluid. Write $Y_F=i\eta$ with $\eta=\kappa_F/g_F$, and $\varphi=i\psi$ with $\psi=\kappa_Fd$. Since $\cos i\psi=\cosh\psi$ and $\sin i\psi=i\sinh\psi$, the denominator of \eqref{eq:tau} becomes
\begin{equation}
\Delta=(Y_L+Y_R)\cosh\psi+i\left(\eta-\frac{Y_LY_R}{\eta}\right)\sinh\psi .
\end{equation}
Take the squared modulus and use $\cosh^2\psi=1+\sinh^2\psi$:
\begin{equation}
T=\frac{4Y_LY_R}{|\Delta|^2},\qquad
|\Delta|^2=(Y_L+Y_R)^2+\frac{(Y_L^2+\eta^2)(Y_R^2+\eta^2)}{\eta^2}\sinh^2\psi .
\label{eq:Tevan}
\end{equation}
The inequality of arithmetic and geometric means gives $(Y_L+Y_R)^2\ge4Y_LY_R$, $Y_L^2+\eta^2\ge2Y_L\eta$ and $Y_R^2+\eta^2\ge2Y_R\eta$. Hence $|\Delta|^2\ge4Y_LY_R\cosh^2\psi$, and in both polarisations
\begin{equation}
T\le\frac1{\cosh^2\kappa_Fd}<4\exp(-2\kappa_Fd).
\label{eq:Tbound}
\end{equation}
At the edge $\nu\to n_F$ of this case, $\sinh\psi/\eta\to g_Fd$, so that
\begin{equation}
T\to\frac{4Y_LY_R}{(Y_L+Y_R)^2+(Y_LY_Rg_Fd)^2},
\end{equation}
which falls as $d^{-2}$ for large $d$.

For $d\to0$, equation \eqref{eq:Tevan} tends to $4Y_LY_R/(Y_L+Y_R)^2$, which is not zero. So (P3) is a real restriction: it excludes waves that tunnel through the fluid. By \eqref{eq:Tbound}, their transmittance is exponentially small when $\kappa_Fd\gg1$.

\section{Spatial frequencies of the image}

Restore (P3). By (P1) the resist contains no returning waves, so the field of source point $s$ is
\begin{equation}
\mathbf E_s=\sum_m\mathbf A_{sm}\exp\!\left[i\mathbf q_{sm}\cdot\boldsymbol\rho+i\beta_{sm}(z-d)\right].
\end{equation}
The sum runs over the orders inside the pupil, $\beta_{sm}$ is $\beta_R$ for that order, and the vector amplitudes $\mathbf A_{sm}$ include the transmission through the stack. Form the squared modulus and add the source points, as (P4) and (P5) prescribe. The common factor $e^{i\mathbf q_s\cdot\boldsymbol\rho}$ cancels:
\begin{equation}
I=\sum_s\sum_{m,m'}\mathbf A_{sm}\cdot\mathbf A_{sm'}^*\,
e^{i(\beta_{sm}-\beta_{sm'})(z-d)}\,e^{2\pi i(m-m')x/\Lambda}.
\label{eq:double}
\end{equation}
Each term pairs two orders of one source point. Both obey \eqref{eq:disc}. By \eqref{eq:orders} and the triangle inequality,
\begin{equation}
\frac{2\pi|m-m'|}{\Lambda}=|\mathbf q_{sm}-\mathbf q_{sm'}|
\le|\mathbf q_{sm}|+|\mathbf q_{sm'}|\le2k_0\,\mathrm{NA}.
\end{equation}
With $k_0=2\pi/\lambda$ this reads $|m-m'|\le2\Lambda\,\mathrm{NA}/\lambda$. Collect the terms of \eqref{eq:double} with equal $l=m-m'$:
\begin{equation}
I(x,z)=\sum_{l=-M}^{M}C_l(z)\,e^{2\pi ilx/\Lambda},\qquad
M=\left\lfloor\frac{2\Lambda\,\mathrm{NA}}{\lambda}\right\rfloor ,
\label{eq:trig}
\end{equation}
with $C_{-l}=C_l^*$ because $I$ is real. At each depth the image is a trigonometric polynomial of degree at most $M$.

The amplitudes $\mathbf A_{sm}$ and the source directions $\mathbf q_s$ were arbitrary. Mask transmission and phase, source shape, polarisation, defocus and phase errors in the pupil therefore act on the coefficients $C_l$ and leave the limit $M$ unchanged. If $2\Lambda\,\mathrm{NA}<\lambda$, then $M=0$ and the intensity does not depend on $x$.

\section{Bound on the half-pitch}

Fix the depth $z$. The intensity is continuous in $x$, so $I=I_{\rm th}$ at every edge between a line and a space. Each of the $N$ lines of a period has two edges, and all these edges are distinct. To count the solutions, put $w=e^{2\pi ix/\Lambda}$, which maps $0\le x<\Lambda$ one to one onto the unit circle. By \eqref{eq:trig},
\begin{equation}
w^M\,(I-I_{\rm th})=\sum_{l=-M}^{M}C_l\,w^{l+M}-I_{\rm th}\,w^M\equiv Q(w).
\end{equation}
$Q$ is a polynomial of degree at most twice $M$. It is not the zero polynomial, since $I<I_{\rm th}$ inside a line. It therefore has no more roots than its degree. Each edge supplies a different root, two for each line, so
\begin{equation}
N\le M\le\frac{2\Lambda\,\mathrm{NA}}{\lambda}.
\end{equation}
Insert this in \eqref{eq:hpdef}. The mask period drops out:
\begin{equation}
p=\frac\Lambda N\ge\frac{1}{2}\frac{\lambda}{\mathrm{NA}}.
\end{equation}
Halve, and use \eqref{eq:nabound}. Under (P1)--(P5),
\begin{equation}
\boxed{\ \mathrm{hp}\ge\frac{1}{4}\frac{\lambda}{\mathrm{NA}}>\frac{\lambda}{4n_{\min}}\ }
\label{eq:main}
\end{equation}
One factor of two comes from the diameter $2k_0\,\mathrm{NA}$ of the pupil, the other from the definition of the half-pitch. As $\lambda/n_j$ is the wavelength in medium $j$, the half-pitch exceeds a quarter of the longest wavelength in the stack.

\section{The bound cannot be raised}

Choose any $\mathrm{NA}$ with $0<\mathrm{NA}<n_{\min}$. Take one source point with $\mathbf q_s=-k_0\mathrm{NA}\,\hat{\mathbf x}$ and a mask period $\Lambda=\pi/(k_0\mathrm{NA})$. By \eqref{eq:orders}, the orders $m=0$ and $m=1$ lie at opposite edges of the pupil. All others have $|\mathbf q|\ge3k_0\mathrm{NA}$ and are blocked. Both edge orders reach the resist, by \eqref{eq:Tprop}. There they travel along $(\pm\sin\theta_R,0,\cos\theta_R)$, with $\sin\theta_R=\mathrm{NA}/n_R$.

Give them equal real amplitudes $E_0$. The field vectors are perpendicular to the directions of travel:
\begin{equation}
\mathbf A_\pm=E_0\,(0,1,0)\quad(\text{TE}),\qquad
\mathbf A_\pm=E_0\,(\cos\theta_R,0,\mp\sin\theta_R)\quad(\text{TM}).
\end{equation}
The two waves share one $\beta_R$, so the depth drops out of \eqref{eq:double}:
\begin{equation}
I=2E_0^2\left[1+V\cos(2k_0\mathrm{NA}\,x)\right],\qquad
V=\frac{\mathbf A_+\cdot\mathbf A_-}{E_0^2}.
\label{eq:two}
\end{equation}
The scalar products are
\begin{equation}
V_{\rm TE}=1,\qquad
V_{\rm TM}=\cos^2\theta_R-\sin^2\theta_R=1-2\left(\frac{\mathrm{NA}}{n_R}\right)^2.
\label{eq:V}
\end{equation}
The fringe contrast $(I_{\max}-I_{\min})/(I_{\max}+I_{\min})$ equals $|V|$. The TM fringes vanish at $\mathrm{NA}=n_R/\sqrt2$; above that value their maxima and minima are interchanged.

For $V\ne0$, set $I_{\rm th}=2E_0^2$. The edges are then the zeros of the cosine, spaced by $\pi/(2k_0\mathrm{NA})$. Lines and spaces have equal widths, and
\begin{equation}
\mathrm{hp}=\frac{\pi}{2k_0\mathrm{NA}}=\frac{1}{4}\frac{\lambda}{\mathrm{NA}}.
\label{eq:attain}
\end{equation}
The first inequality of \eqref{eq:main} is thus attained. In TE polarisation the construction works for every $\mathrm{NA}<n_{\min}$. Letting $\mathrm{NA}\to n_{\min}$ shows that $\lambda/(4n_{\min})$ is the greatest lower bound of the half-pitch.

\section{Consequences}

\emph{The lowest index decides.} Raising an index that exceeds $n_{\min}$ leaves the bound $\lambda/(4n_{\min})$ unchanged. Raising $n_F$ lowers the bound as $1/n_F$ until $n_F$ reaches $\min(n_L,n_R)$; from there on the bound is constant. With a gap of index 1, and $n_L,n_R\ge1$, the bound is $\lambda/4$. Filling the gap with fluid divides this by $n_{\min}$.

\emph{The width of a line is not bounded.} In TE polarisation \eqref{eq:two} is $I=I_{\max}\cos^2(\pi x/p)$, with $I_{\max}=4E_0^2$. At a distance $\xi$ from a dark fringe, $I=I_{\max}\sin^2(\pi\xi/p)$. For $0<I_{\rm th}<I_{\max}$, the condition $I<I_{\rm th}$ gives a line of width
\begin{equation}
b=\frac{2p}{\pi}\arcsin\sqrt{\frac{I_{\rm th}}{I_{\max}}} .
\end{equation}
This tends to zero as $I_{\rm th}/I_{\max}\to0$, while $p$ stays fixed. Equation \eqref{eq:main} limits the number of lines per unit length.

\section{Numerical illustration: KrF light and water}

Given are the KrF wavelength $\lambda=248$ nm and water as the fluid, with $n_F=1.38$. The other parameters are assumed and define a model stack: $n_L=1.5$, $n_R=1.7$, $d=1000$ nm and a working aperture $\mathrm{NA}=1.30$. The results are those of this model.

The fluid has the lowest index. Equations \eqref{eq:nabound} and \eqref{eq:main} give
\begin{equation}
\mathrm{NA}<1.38,\qquad
\mathrm{hp}>\frac{\lambda}{4n_F}=44.9\ \text{nm}.
\end{equation}
With a gap of index 1 the bound would be $62$ nm. With a fluid index at or above $n_L$ it would be set by the lens, at $41.3$ nm.

The working aperture lies below $n_{\min}$. By \eqref{eq:snell}, its marginal wave travels at
\begin{equation}
\theta_L=60.1^\circ,\qquad
\theta_F=70.4^\circ,\qquad
\theta_R=49.9^\circ .
\end{equation}
The angle is largest in the water. Equation \eqref{eq:Tprop} gives transmittances of $0.767$ (TE) and $0.922$ (TM). By \eqref{eq:attain}, the two marginal waves print $\mathrm{hp}=47.7$ nm. By \eqref{eq:V}, $V_{\rm TM}=-0.170$: the TM fringes are reversed and weaker than the TE fringes.

Now launch a symmetric pair of waves with an assumed $\nu=1.45$. They propagate in lens and resist, and their fringes would have a half-pitch $\lambda/(4\nu)=42.8$ nm, below the bound. In the water they are evanescent, with amplitude decay length $1/\kappa_F=88.7$ nm, so that $\kappa_Fd=11.3$. By \eqref{eq:Tbound}, the attenuation $-10\log_{10}T$ is at least $91.9$ dB. Equation \eqref{eq:Tevan} gives $92.9$ dB for TE and $92.3$ dB for TM polarisation.